# How fast water vapour supplies a surface during oxide deposition: test program

```python
# Result under test: the time for N molecules per area to strike a wall is
#   t = N * sqrt(2 pi m kT) / p,
# about 0.2 ms for water at p = 1 Pa, T = 500 K and N = 5e14 per cm2.
# m: molecular mass, kT: thermal energy, p: water partial pressure,
# n: number density, J: arrivals per area and time (SI unless named otherwise).
# The program also sizes sticking, depletion, carrier-gas and quantum effects.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

rng = np.random.default_rng(12345)
pressure = 1.0
temperature = 500.0
dose_cm2 = 5.0e14
dose = dose_cm2 * 1e4
mass_u = 15.999 + 2 * 1.008
mass = mass_u * const.atomic_mass


def arrival_flux(p, T):
    return p / np.sqrt(2 * np.pi * mass * const.k * T)


kT = const.k * temperature
density = pressure / kT
flux = arrival_flux(pressure, temperature)
time = dose / flux
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
column = dose / density

# Flux from the velocity distribution by quadrature, at two temperatures
for T in (300.0, temperature):
    width = np.sqrt(const.k * T / mass)

    def flux_integrand(v):
        gauss = np.exp(-0.5 * (v / width) ** 2)
        return v * gauss / (width * np.sqrt(2 * np.pi))

    integral = quad(flux_integrand, 0, 12 * width)[0]
    numeric = pressure / (const.k * T) * integral
    assert abs(numeric / arrival_flux(pressure, T) - 1) < 1e-7

# Free flight of sampled molecules: count wall hits and momentum transfer
sigma = np.sqrt(kT / mass)
box_height = 7 * sigma * time
samples = 4_000_000
start = rng.random(samples) * box_height
toward_wall = rng.normal(0, sigma, samples)
hits = toward_wall * time > start
weight = density * box_height / samples
simulated_dose = hits.sum() * weight
simulated_pressure = 2 * mass * toward_wall[hits].sum() * weight / time
assert abs(simulated_dose / dose - 1) < 0.01
assert abs(simulated_pressure / pressure - 1) < 0.01

# Mean speed and mean relative speed from sampled velocity vectors
vel_a = rng.normal(0, sigma, (500_000, 3))
vel_b = rng.normal(0, sigma, (500_000, 3))
sampled_speed = np.linalg.norm(vel_a, axis=1).mean()
relative_speed = np.linalg.norm(vel_a - vel_b, axis=1).mean()
assert abs(sampled_speed / mean_speed - 1) < 0.005
assert abs(relative_speed / sampled_speed - np.sqrt(2)) < 0.01
assert abs(sampled_speed * time / 4 / column - 1) < 0.005

# The same flux evaluated in atomic units and converted back
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
time_au = const.physical_constants["atomic unit of time"][0]
p_au = pressure * bohr**3 / hartree
m_au = mass / const.m_e
theta_au = kT / hartree
flux_au = p_au / np.sqrt(2 * np.pi * m_au * theta_au)
assert abs(flux_au / (bohr**2 * time_au) / flux - 1) < 1e-6
assert round(time * 1e3, 1) == 0.2

# Sticking: random arrivals on sites, accepted with probability s if empty
sticking = 0.1
time_constant_sticking = time / sticking
time_99 = time * np.log(100) / sticking
sites = 200_000
arrivals = int(round(sites * time_99 / time))
targets = rng.integers(0, sites, arrivals)
accepted = rng.random(arrivals) < sticking
occupied = np.zeros(sites, dtype=bool)
occupied[targets[accepted]] = True
assert abs(occupied.mean() - 0.99) < 0.002
early = int(round(sites * time_constant_sticking / time))
assert abs(accepted[:early].sum() / sites - 1) < 0.015
first_pass = np.zeros(sites, dtype=bool)
first_pass[targets[:sites]] = True
coverage_one_dose = 1 - np.exp(-1)
assert abs(first_pass.mean() - coverage_one_dose) < 0.005

# Stagnant carrier gas: diffusion to a perfectly absorbing wall (cm, s)
diffusivity = 500.0
density_cm3 = density * 1e-6
column_cm = column * 100
carrier_time = np.pi * column_cm**2 / (4 * diffusivity)
points = 801
length = 12 * np.sqrt(diffusivity * carrier_time)
dx = length / (points - 1)
steps = 1500
ratio = diffusivity * carrier_time / steps / dx**2
bands = np.zeros((3, points))
bands[0, 2:] = -ratio
bands[1, :] = 1 + 2 * ratio
bands[2, :-2] = -ratio
bands[1, 0] = bands[1, -1] = 1
profile = np.full(points, density_cm3)
profile[0] = 0
for _ in range(steps):
    profile = solve_banded((1, 1), bands, profile)
missing = density_cm3 - profile
uptake = dx * (missing.sum() - 0.5 * (missing[0] + missing[-1]))
assert abs(uptake / dose_cm2 - 1) < 0.01
wall_length_cm = 4 * diffusivity / (mean_speed * 100)
assert wall_length_cm < 0.05 * column_cm

# Thermal wavelength from an explicit sum over plane-wave states
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT)
ring = 1e-9
index = np.arange(-2000, 2001)
energies = (const.h * index / ring) ** 2 / (2 * mass)
state_sum = np.exp(-energies / kT).sum()
assert abs(state_sum * wavelength / ring - 1) < 1e-8
degeneracy = density * wavelength**3
assert degeneracy < 1e-6

# Rough molecular data for the mean free path and non-ideality
diameter = 0.4e-9
free_path = kT / (np.sqrt(2) * np.pi * diameter**2 * pressure)
virial_cm3_mol = -200.0
nonideal = abs(virial_cm3_mol) * 1e-6 / const.N_A * density
assert nonideal < 1e-4

# Reaction balance; columns ZrCl4, H2O, ZrO2, HCl; rows Zr, Cl, O, H
balance = sp.Matrix([[1, 0, -1, 0], [4, 0, 0, -1],
                     [0, 1, -2, 0], [0, 2, 0, -1]])
null = balance.nullspace()
assert len(null) == 1
water_per_zr = float(null[0][1] / null[0][0])
film_density = 5.7
oxide_mass_u = 91.224 + 2 * 15.999
units_cm3 = film_density * const.N_A / oxide_mass_u
thickness_nm = dose_cm2 / water_per_zr / units_cm3 * 1e7
# Rough tetragonal cell, two formula units, edges in nm
cell_units_cm3 = 2 / (0.36**2 * 0.52) * 1e21
assert abs(units_cm3 / cell_units_cm3 - 1) < 0.10

cold_time = dose / arrival_flux(pressure, 300.0)
gap_cm = 1.0
gap_fraction = density_cm3 * gap_cm / dose_cm2
exposure = pressure * time / const.torr / 1e-6

print("INPUTS")
print(f"water pressure: {pressure:.1f} Pa")
print(f"gas temperature: {temperature:.0f} K")
print(f"required dose: {dose_cm2:.1e} cm^-2")
print(f"water mass: {mass_u:.3f} u")
print("ARRIVAL ESTIMATE")
print(f"water mass in atomic units: {m_au:.0f} m_e")
print(f"thermal energy: {kT / const.e:.4f} eV")
print(f"number density: {density_cm3:.3e} cm^-3")
print(f"mean speed: {mean_speed:.0f} m/s")
print(f"arrival flux: {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"arrival time: {time * 1e3:.3f} ms")
print(f"exposure: {exposure:.2f} langmuir")
print(f"simulated dose / required dose: {simulated_dose / dose:.4f}")
print(f"simulated pressure: {simulated_pressure:.4f} Pa")
print("ZIRCONIUM DIOXIDE FILM")
print(f"water molecules per Zr: {water_per_zr:.0f}")
print(f"rough film density: {film_density:.1f} g/cm^3")
print(f"formula units: {units_cm3:.2e} cm^-3")
print(f"oxide thickness from dose: {thickness_nm:.3f} nm")
print("STICKING AND TEMPERATURE")
print(f"chosen sticking probability: {sticking:.1f}")
print(f"time, constant sticking: {time_constant_sticking * 1e3:.2f} ms")
print(f"time, 99% of sites filled: {time_99 * 1e3:.2f} ms")
print(f"coverage after one dose, s=1: {coverage_one_dose:.3f}")
print(f"arrival time for 300 K gas: {cold_time * 1e3:.3f} ms")
print("SUPPLY AND CARRIER GAS")
print(f"gas column holding dose: {column_cm:.2f} cm")
print(f"reactor gap: {gap_cm:.1f} cm")
print(f"fraction of dose in gap: {gap_fraction:.3f}")
print(f"rough diffusivity, 100 Pa carrier: {diffusivity:.0f} cm^2/s")
print(f"carrier-limited time, s=1: {carrier_time * 1e3:.1f} ms")
print(f"carrier time / arrival time: {carrier_time / time:.0f}")
print(f"wall length 4D/mean speed: {wall_length_cm:.3f} cm")
print(f"numerical uptake / dose: {uptake / dose_cm2:.4f}")
print("VALIDITY")
print(f"rough collision diameter: {diameter * 1e9:.1f} nm")
print(f"mean free path: {free_path * 100:.2f} cm")
print(f"thermal wavelength: {wavelength * 1e9:.4f} nm")
print(f"degeneracy n*lambda^3: {degeneracy:.1e}")
print(f"rough second virial: {virial_cm3_mol:.0f} cm^3/mol")
print(f"non-ideal fraction: {nonideal:.1e}")
print("OK")
```

Printed output:

```
INPUTS
water pressure: 1.0 Pa
gas temperature: 500 K
required dose: 5.0e+14 cm^-2
water mass: 18.015 u
ARRIVAL ESTIMATE
water mass in atomic units: 32839 m_e
thermal energy: 0.0431 eV
number density: 1.449e+14 cm^-3
mean speed: 767 m/s
arrival flux: 2.776e+18 cm^-2 s^-1
arrival time: 0.180 ms
exposure: 1.35 langmuir
simulated dose / required dose: 1.0006
simulated pressure: 1.0007 Pa
ZIRCONIUM DIOXIDE FILM
water molecules per Zr: 2
rough film density: 5.7 g/cm^3
formula units: 2.79e+22 cm^-3
oxide thickness from dose: 0.090 nm
STICKING AND TEMPERATURE
chosen sticking probability: 0.1
time, constant sticking: 1.80 ms
time, 99% of sites filled: 8.29 ms
coverage after one dose, s=1: 0.632
arrival time for 300 K gas: 0.140 ms
SUPPLY AND CARRIER GAS
gas column holding dose: 3.45 cm
reactor gap: 1.0 cm
fraction of dose in gap: 0.290
rough diffusivity, 100 Pa carrier: 500 cm^2/s
carrier-limited time, s=1: 18.7 ms
carrier time / arrival time: 104
wall length 4D/mean speed: 0.026 cm
numerical uptake / dose: 0.9999
VALIDITY
rough collision diameter: 0.4 nm
mean free path: 0.97 cm
thermal wavelength: 0.0184 nm
degeneracy n*lambda^3: 9.0e-13
rough second virial: -200 cm^3/mol
non-ideal fraction: 4.8e-08
OK
```
